**Biaxial modulus of a c-plane hexagonal film**

For equal in-plane strains $e$ and a traction-free top, the in-plane stress is $Me$ with $M=C_{11}+C_{12}-2C_{13}^2/C_{33}$, where the $C_{ij}$ are elastic stiffnesses. The program asserts this formula by symbolic solution of the traction conditions, by inversion of the stiffness matrix and by numerical minimisation of the energy. For the GaN constants used, the output gives $M=478.5$ GPa, the same for trial values of $C_{44}$ of 50, 100 and 200 GPa. Rotation of the full stiffness tensor shows that $C_{44}$ matters at a tilt of 45 degrees and drops out again at 90 degrees. The program also asserts the leading-order tilt formula at 0.5 degrees, and the piezoelectrically stiffened modulus against a direct solution for strain and field. The remaining lines describe a film 1000 nm thick at −0.20 percent strain and size the neglected effects from rough assumed parameters.

## Numerical check

```python
# Result under test: a hexagonal film with its c axis along the surface normal,
# equal in-plane strains e and a traction-free top has in-plane stress M*e with
#     M = C11 + C12 - 2*C13**2/C33,
# and C44 does not enter. On a tilted plane C44 does enter.
# C11, C12, C13, C33, C44: elastic stiffnesses in GPa; C66 = (C11 - C12)/2.
# Film axes: 0 and 1 lie in the plane, 2 is the normal. Tension is positive.
import itertools
import numpy as np
import sympy as sp
from scipy.optimize import minimize
from scipy.constants import e as charge, epsilon_0

C11, C12, C13, C33 = 390.0, 145.0, 106.0, 398.0
TRIAL_C44 = (50.0, 100.0, 200.0)
PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def biaxial_formula(c11, c12, c13, c33):
    return c11 + c12 - 2 * c13**2 / c33


def stiffness_matrix(c44):
    c = np.diag([C11, C11, C33, c44, c44, (C11 - C12) / 2])
    c[0, 1] = c[1, 0] = C12
    c[0, 2] = c[2, 0] = c[1, 2] = c[2, 1] = C13
    return c


def to_tensor(matrix):
    t = np.zeros((3, 3, 3, 3))
    for a, (i, j) in enumerate(PAIRS):
        for b, (k, l) in enumerate(PAIRS):
            for p, q in {(i, j), (j, i)}:
                for r, s in {(k, l), (l, k)}:
                    t[p, q, r, s] = matrix[a, b]
    return t


def rotate(tensor, r):
    return np.einsum('ai,bj,ck,dl,ijkl->abcd', r, r, r, r, tensor,
                     optimize=True)


def tilted_modulus(c44, degrees):
    """Mean in-plane stress per unit equal biaxial strain, free surface."""
    s, c = np.sin(np.radians(degrees)), np.cos(np.radians(degrees))
    axes = np.array([[1, 0, 0], [0, c, -s], [0, s, c]])
    t = rotate(to_tensor(stiffness_matrix(c44)), axes)
    m = np.array([[t[i, j, k, l] for k, l in PAIRS] for i, j in PAIRS])
    strain = np.array([1.0, 1.0, 0, 0, 0, 0])
    free = [2, 3, 4]
    strain[free] = np.linalg.solve(m[np.ix_(free, free)], -(m @ strain)[free])
    stress = m @ strain
    return (stress[0] + stress[1]) / 2


M = biaxial_formula(C11, C12, C13, C33)
ratio = -2 * C13 / C33
assert round(M) == 479

# Symbolic solution of the traction conditions with all constants general.
a11, a12, a13, a33, a44, e = sp.symbols('a11 a12 a13 a33 a44 e', positive=True)
ezz, exz, eyz = sp.symbols('ezz exz eyz')
full = sp.Matrix([[a11, a12, a13, 0, 0, 0], [a12, a11, a13, 0, 0, 0],
                  [a13, a13, a33, 0, 0, 0], [0, 0, 0, a44, 0, 0],
                  [0, 0, 0, 0, a44, 0], [0, 0, 0, 0, 0, (a11 - a12) / 2]])
stress_sym = full * sp.Matrix([e, e, ezz, 2 * eyz, 2 * exz, 0])
sol = sp.solve([stress_sym[i] for i in (2, 3, 4)], [ezz, exz, eyz], dict=True)[0]
assert sol[exz] == 0 and sol[eyz] == 0
assert sp.simplify(sol[ezz] + 2 * a13 * e / a33) == 0
in_plane = sp.simplify(stress_sym[0].subs(sol) / e)
assert a44 not in in_plane.free_symbols
assert sp.simplify(in_plane - biaxial_formula(a11, a12, a13, a33)) == 0

# Stability, compliance route, and numerical minimisation of the energy.
for c44 in TRIAL_C44:
    matrix = stiffness_matrix(c44)
    assert np.linalg.eigvalsh(matrix).min() > 0
    compliance = np.linalg.inv(matrix)
    assert abs(1 / (compliance[0, 0] + compliance[0, 1]) - M) < 1e-8
    tensor = to_tensor(matrix)

    def energy(x):
        eps = np.array([[1, 0, x[1]], [0, 1, x[2]], [x[1], x[2], x[0]]])
        return 0.5 * np.einsum('ij,ijkl,kl', eps, tensor, eps)

    best = minimize(energy, [0.3, 0.2, -0.4], method='BFGS')
    assert abs(best.fun - M) < 1e-4
    assert np.allclose(best.x, [ratio, 0, 0], atol=1e-5)

# The elastic response is the same for every direction in the basal plane.
phi = np.radians(17)
spin = np.array([[np.cos(phi), np.sin(phi), 0],
                 [-np.sin(phi), np.cos(phi), 0], [0, 0, 1]])
assert np.allclose(rotate(tensor, spin), tensor, atol=1e-9)

# Tilted planes: C44 matters at 45 degrees, but not at 0 or 90 degrees.
tilt = {d: [tilted_modulus(c, d) for c in TRIAL_C44] for d in (0, 45, 90)}
assert np.ptp(tilt[0]) < 1e-8 and np.ptp(tilt[90]) < 1e-8
assert np.ptp(tilt[45]) > 10
offcut = 0.5
offcut_shift = [tilted_modulus(c, offcut) - M for c in TRIAL_C44]
for c44, shift in zip(TRIAL_C44, offcut_shift):
    predicted = M * (1 - ratio - M / (2 * c44)) * np.sin(np.radians(offcut))**2
    assert abs(shift / predicted - 1) < 0.02  # next order in tilt is neglected

# Worked film.
strain, thickness_nm = -0.002, 1000.0
stress = M * strain
force_per_width = stress * 1e9 * thickness_nm * 1e-9
energy_area = M * 1e9 * strain**2 * thickness_nm * 1e-9 / charge * 1e-18

# Piezoelectric stiffening with zero change of normal electric displacement.
# Rough constants; the field is in GV/m so that its stress is in GPa.
e31, e33, kappa = -0.4, 0.7, 10.0
permittivity = kappa * epsilon_0 * 1e9
normal_strain, field = np.linalg.solve(
    [[C33, -e33], [e33, permittivity]], [-2 * C13, -2 * e31])
M_open = C11 + C12 + C13 * normal_strain - e31 * field
stiffened = biaxial_formula(C11 + e31**2 / permittivity,
                            C12 + e31**2 / permittivity,
                            C13 + e31 * e33 / permittivity,
                            C33 + e33**2 / permittivity)
assert abs(M_open - stiffened) < 1e-8

# Rough sizes of nonlinear elasticity and thermal softening.
pressure_slope = 5.0
pressure = -2 * stress / 3
nonlinear_shift = pressure_slope * pressure
softening = -4e-5
T_room, T_device, T_growth = 300.0, 400.0, 1300.0
device_shift = M * softening * (T_device - T_room)
growth_shift = M * softening * (T_growth - T_room)

# Force and moment balance of film plus substrate of equal modulus, in micron.
h_film, h_sub = thickness_nm / 1000, 500.0
H = h_film + h_sub
shift0, curvature = np.linalg.solve(
    [[H, H**2 / 2], [H**2 / 2, H**3 / 3]],
    [-strain * h_film, -strain * (H**2 - h_sub**2) / 2])
relief = -(shift0 + curvature * (h_sub + h_film / 2)) / strain

# Largest change of M when each constant may be wrong by the same amount.
error = 5.0
spread = max(abs(biaxial_formula(C11 + a, C12 + b, C13 + c, C33 + d) - M)
             for a, b, c, d in itertools.product((-error, error), repeat=4))

print(f"C11, C12, C13, C33 = {C11:.0f}, {C12:.0f}, {C13:.0f}, {C33:.0f} GPa")
print(f"C11 + C12 (normal strain held at zero) = {C11 + C12:.1f} GPa")
print(f"relaxation term 2 C13^2/C33 = {2 * C13**2 / C33:.2f} GPa")
print(f"biaxial modulus M = {M:.1f} GPa")
print(f"biaxial modulus M = {M * 1e-21 / charge:.3f} eV/angstrom^3")
print(f"normal strain / in-plane strain = {ratio:.4f}")
print("trial C44 = 50, 100, 200 GPa in the next four lines:")
for d in (0, 45, 90):
    print(f"  M at tilt {d} deg = " + ", ".join(f"{v:.1f}" for v in tilt[d])
          + " GPa")
print(f"  change of M at {offcut} deg offcut = "
      + ", ".join(f"{v:.3f}" for v in offcut_shift) + " GPa")
print(f"film in-plane strain = {100 * strain:.2f} percent")
print(f"film thickness = {thickness_nm:.0f} nm")
print(f"film normal strain = {100 * ratio * strain:.4f} percent")
print(f"film in-plane stress = {stress:.3f} GPa")
print(f"force per width = {force_per_width:.0f} N/m")
print(f"elastic energy per area = {energy_area:.2f} eV/nm^2")
print(f"rough e31, e33 = {e31}, {e33} C/m^2; relative permittivity = {kappa:.0f}")
print(f"M with piezoelectric stiffening = {M_open:.1f} GPa")
print(f"piezoelectric change of M = {M_open - M:.1f} GPa, "
      f"{100 * (M_open / M - 1):.1f} percent")
print(f"rough pressure slope of M = {pressure_slope:.0f} (no unit)")
print(f"mean pressure in film = {pressure:.2f} GPa")
print(f"nonlinear change of M = {nonlinear_shift:.1f} GPa, "
      f"{100 * nonlinear_shift / M:.1f} percent")
print(f"rough relative thermal slope of M = {softening:.0e} 1/K")
print(f"change of M, {T_room:.0f} to {T_device:.0f} K = {device_shift:.1f} GPa")
print(f"change of M, {T_room:.0f} to {T_growth:.0f} K = {growth_shift:.1f} GPa")
print(f"substrate thickness = {h_sub:.0f} micron")
print(f"film strain relieved by substrate = {100 * relief:.2f} percent of it")
print(f"assumed error of each constant = {error:.0f} GPa")
print(f"largest resulting error of M = {spread:.1f} GPa")
print("success")
```

Running it gives:

```
C11, C12, C13, C33 = 390, 145, 106, 398 GPa
C11 + C12 (normal strain held at zero) = 535.0 GPa
relaxation term 2 C13^2/C33 = 56.46 GPa
biaxial modulus M = 478.5 GPa
biaxial modulus M = 2.987 eV/angstrom^3
normal strain / in-plane strain = -0.5327
trial C44 = 50, 100, 200 GPa in the next four lines:
  M at tilt 0 deg = 478.5, 478.5, 478.5 GPa
  M at tilt 45 deg = 292.6, 385.8, 510.1 GPa
  M at tilt 90 deg = 419.2, 419.2, 419.2 GPa
  change of M at 0.5 deg offcut = -0.118, -0.031, 0.012 GPa
film in-plane strain = -0.20 percent
film thickness = 1000 nm
film normal strain = 0.1065 percent
film in-plane stress = -0.957 GPa
force per width = -957 N/m
elastic energy per area = 11.95 eV/nm^2
rough e31, e33 = -0.4, 0.7 C/m^2; relative permittivity = 10
M with piezoelectric stiffening = 486.2 GPa
piezoelectric change of M = 7.7 GPa, 1.6 percent
rough pressure slope of M = 5 (no unit)
mean pressure in film = 0.64 GPa
nonlinear change of M = 3.2 GPa, 0.7 percent
rough relative thermal slope of M = -4e-05 1/K
change of M, 300 to 400 K = -1.9 GPa
change of M, 300 to 1300 K = -19.1 GPa
substrate thickness = 500 micron
film strain relieved by substrate = 0.80 percent of it
assumed error of each constant = 5 GPa
largest resulting error of M = 16.2 GPa
success
```
